# Vibrational Density of States from Velocity Correlations in a Disordered Solid

In a silicon–germanium layer of a transistor, Si and Ge atoms occupy the sites of a diamond lattice almost at random. The masses do not repeat, so crystal momentum does not label the vibrations and there is no phonon band structure to integrate. A molecular dynamics run nevertheless supplies the velocity of every atom at every time. Which combination of these velocities counts the vibrational modes per unit frequency, and under what conditions?

## The quantities

Let $N$ classical atoms make small displacements about a stable minimum of the potential energy. The index $a=1,\dots,3N$ labels atom and direction together, $u_a$ is a displacement, $m_a$ the mass of its atom, and $\Phi_{ab}$ the second derivative of the energy at the minimum. In the harmonic approximation

$$m_a\ddot u_a=-\sum_b\Phi_{ab}u_b .$$

Define $s_a=\sqrt{m_a}\,u_a$ and $w_a=\dot s_a$. Dividing the equation by $\sqrt{m_a}$ and writing $u_b=s_b/\sqrt{m_b}$ gives

$$\ddot s_a=-\sum_b D_{ab}s_b,\qquad D_{ab}=\frac{\Phi_{ab}}{\sqrt{m_am_b}} .$$

$D$ is real and symmetric, so it has real orthonormal eigenvectors $e_k$ with $De_k=\omega_k^2e_k$. Stability means $\omega_k^2\ge0$. Three eigenvalues vanish: they belong to rigid translations. The other $3N-3$ are taken to be positive, and they define

$$g(\omega)=\sum_k\delta(\omega-\omega_k).$$

The mass-weighted velocity autocorrelation function is

$$C(t)=\sum_i m_i\langle\mathbf v_i(0)\cdot\mathbf v_i(t)\rangle=\sum_a\langle w_a(0)w_a(t)\rangle ,$$

where the brackets denote a canonical average at temperature $T$ with zero total momentum. The result to be derived is

$$g(\omega)=\frac{2}{\pi k_BT}\int_0^\infty C(t)\cos\omega t\,dt,\qquad \omega>0. \tag{1}$$

The integral is a distribution, since $C(t)$ of a finite harmonic system does not decay. Per unit ordinary frequency $\nu=\omega/2\pi$ the density is $2\pi g(\omega)$, so the prefactor becomes $4/k_BT$.

## First derivation: normal modes

Expand $s=\sum_kq_ke_k$ and $w=\sum_kp_ke_k$, with $p_k=\dot q_k$. Projection of the equation of motion on $e_k$ gives $\ddot q_k=-\omega_k^2q_k$, and therefore

$$p_k(t)=p_k(0)\cos\omega_kt-\omega_kq_k(0)\sin\omega_kt .$$

The energy is $\sum_k\tfrac12(p_k^2+\omega_k^2q_k^2)$. The Boltzmann factor is then a product of independent Gaussians, with

$$\langle p_kp_l\rangle=k_BT\,\delta_{kl},\qquad\langle q_kp_l\rangle=0 .$$

For a translation, $p_k$ is a component of the total momentum divided by the square root of the total mass. Zero total momentum sets these three $p_k$ to zero and leaves the others unchanged.

Since the $e_k$ are orthonormal, $\sum_aw_a(0)w_a(t)=\sum_kp_k(0)p_k(t)$. The sine term averages to zero, and

$$C(t)=k_BT\sum_k\cos\omega_kt,\qquad C(0)=(3N-3)k_BT. \tag{2}$$

The transform follows from $\cos\omega_kt\cos\omega t=\tfrac12[\cos(\omega-\omega_k)t+\cos(\omega+\omega_k)t]$ and $\int_0^\infty\cos xt\,dt=\pi\delta(x)$:

$$\int_0^\infty\cos\omega_kt\cos\omega t\,dt=\frac{\pi}{2}\left[\delta(\omega-\omega_k)+\delta(\omega+\omega_k)\right].$$

For $\omega>0$ the second delta function does not contribute. Inserting (2) and multiplying by $2/(\pi k_BT)$ gives (1).

The mass weight makes every mode count once. If it is omitted, mode $k$ enters with weight $\sum_ae_{ka}^2/m_a$ instead of $\sum_ae_{ka}^2=1$, and motion of light atoms is counted too strongly.

## Second derivation: the response to a kick

Start from the full canonical ensemble, in which the total momentum also fluctuates. Its probability density $\rho$ is proportional to $\exp[-(\tfrac12\sum_bw_b^2+V)/k_BT]$, where $V$ may be any potential energy. At $t=0$ add a small amount $\epsilon$ to one velocity coordinate $w_a$. The density is displaced:

$$\rho(s,w-\epsilon\hat a)=\rho(s,w)\left[1+\frac{\epsilon w_a}{k_BT}+O(\epsilon^2)\right],$$

where $\hat a$ is the unit vector along coordinate $a$. Without the kick the mean velocity is zero, so to first order the mean after the kick, marked by a bar, is

$$\bar w_a(t)=\frac{\epsilon}{k_BT}\langle w_a(0)w_a(t)\rangle. \tag{3}$$

The correlation function is thus a mechanical response multiplied by $k_BT$.

Now let $V$ be harmonic. Averaging the linear equations of motion gives $\dot{\bar w}=-D\bar s$ and $\dot{\bar s}=\bar w$. The mean force in equilibrium is zero, so $D\bar s(0)=0$, while $\bar w(0)=\epsilon\hat a$. With $W(z)=\int_0^\infty e^{-zt}\bar w\,dt$ and $S(z)$ defined likewise, integration by parts gives

$$zW-\epsilon\hat a=-DS,\qquad zS-\bar s(0)=W .$$

Acting with $D$ on the second equation gives $DS=DW/z$. Inserted in the first, this yields $W=\epsilon z(z^2+D)^{-1}\hat a$. Taking component $a$, using (3) and summing over $a$ gives

$$\int_0^\infty e^{-zt}C_{\rm full}(t)\,dt=k_BT\,\mathrm{Tr}\frac{z}{z^2+D}. \tag{4}$$

A trace is a sum over eigenvalues, and

$$\frac{z}{z^2+\omega_k^2}=\frac12\left[\frac1{z+i\omega_k}+\frac1{z-i\omega_k}\right].$$

Put $z=\eta-i\omega$ with $\eta>0$. The real part of the left side of (4) is the cosine transform with a factor $e^{-\eta t}$, and the real part of each term on the right is

$$\frac12\left[\frac{\eta}{\eta^2+(\omega-\omega_k)^2}+\frac{\eta}{\eta^2+(\omega+\omega_k)^2}\right]\to\frac\pi2\left[\delta(\omega-\omega_k)+\delta(\omega+\omega_k)\right]$$

as $\eta\to0$. The translations add the constant $3k_BT$ to $C_{\rm full}$, which transforms into a peak at $\omega=0$. For $\omega>0$ this is again (1).

## What each derivation assumes

The first derivation needs harmonic motion from the start, but little statistics: equal variances $k_BT$ for the $p_k$ and no correlation between $q_k$ and $p_k$. The distribution of positions does not enter. In the harmonic system, atoms released from their minima with thermal velocities give the same $C(t)$, provided $t$ is counted from the release.

The second derivation needs the Maxwell form of the velocity distribution, but the harmonic assumption enters after (3). In an anharmonic solid, the transform of $C(t)$ therefore remains the spectrum of the velocity response to weak kicks. What is lost is its reading as a count of sharp modes.

Both derivations need an ensemble. In a single harmonic run each mode keeps its energy $E_k$, so $p_k=\sqrt{2E_k}\cos(\omega_kt+\varphi_k)$, and the long-time average of $p_k(\tau)p_k(\tau+t)$ over $\tau$ is $E_k\cos\omega_kt$. The line positions are right, but the weights are $E_k/k_BT$. The Boltzmann factor is uniform over rings of constant energy in the plane $(\omega_kq_k,p_k)$, and the ring area is proportional to $dE_k$. Hence $E_k$ has the density $e^{-E_k/k_BT}/k_BT$, whose mean and standard deviation both equal $k_BT$. Averaging such spectra over $R$ independent runs leaves a relative error $1/\sqrt R$ in each line weight. If each run supplies only one time origin, as in the example below, the line weight is $p_k(0)^2/k_BT$. The square of a Gaussian variable with zero mean has a standard deviation $\sqrt2$ times its mean, so the relative error is then $\sqrt{2/R}$. The sine term vanishes only in the average over runs. It is nearly odd about the line centre and hardly changes the area of its own line, but its tails fall off only as $1/(\omega-\omega_k)$ and add scatter to neighbouring lines, so $\sqrt{2/R}$ holds for an isolated line.

Both derivations are also classical. For a quantum oscillator, the operators obey the same $p_k(t)$. In the symmetrized correlation function the sine term again vanishes, because $\langle q_kp_k+p_kq_k\rangle=d\langle q_k^2\rangle/dt=0$ in equilibrium. The factor $\langle p_k^2\rangle$ is twice the mean kinetic energy, which equals the total energy:

$$k_BT\;\to\;\frac{\hbar\omega_k}{2}\coth\frac{\hbar\omega_k}{2k_BT}=k_BT\left[1+\frac1{12}\left(\frac{\hbar\omega_k}{k_BT}\right)^2+\dots\right].$$

Equation (1) is recovered when $\hbar\omega_k\ll k_BT$.

## A silicon–germanium cell

Take a periodic cell of 64 atoms with 48 Si (28.09 u) and 16 Ge (72.63 u) placed at random, at 350 K. All bonds have length $d=0.235$ nm and stretching stiffness $k_b=135$ N/m. Each pair of bonds $\mathbf r,\mathbf r'$ at an atom adds the energy $(3\beta/8d^2)(\mathbf r\cdot\mathbf r'+d^2/3)^2$ with $\beta=12$ N/m. These are rough typical values for silicon, used for all bonds, so the disorder lies in the masses. Numerical diagonalization of $D$ gives 189 vibrations between 3.42 and 15.35 THz, with mean 9.84 THz.

For the other side of (1), 300 initial states were drawn from the canonical distribution and propagated with the matrix exponential of the linear equations of motion, sampled every 8 fs for 3 ps. A finite record requires a window. Multiplying $C(t)$ by $\exp[-(2\pi\sigma t)^2/2]$ turns each line into a Gaussian of standard deviation $\sigma$ in $\nu$. With $\sigma=0.3$ THz the exponent at 3 ps is $-(5.65)^2/2=-16$, so the cut at the end of the record is harmless. The eigenfrequencies were broadened in the same way. In modes per THz:

| $\nu$ (THz) | from $C(t)$ | standard error | from $D$ |
|---|---|---|---|
| 4 | 23.6 | 0.4 | 23.8 |
| 8 | 13.7 | 0.3 | 13.8 |
| 12 | 16.1 | 0.4 | 15.9 |
| 14 | 18.5 | 0.4 | 19.4 |
| 15 | 32.5 | 0.6 | 31.9 |

The standard errors come from the scatter among runs. The difference at 14 THz is about two of them. The area under the correlation spectrum is 188.7 modes, against 189.

The share of the spectrum above 10 THz is 0.505 from $D$ and 0.503 from $C(t)$. Without the mass weight the same runs give 0.566, because the high modes move mainly Si.

## What the spectrum says about localization

The trace in (4) contains eigenvalues alone, so the total spectrum does not tell whether a mode is extended. Site information is kept by correlating one atom with itself. The steps leading to (2) then give

$$m_i\langle\mathbf v_i(0)\cdot\mathbf v_i(t)\rangle=k_BT\sum_kW_{ki}\cos\omega_kt,$$

where $W_{ki}$ is the sum of $e_{ka}^2$ over the three directions of atom $i$. The participation ratio $P_k=1/(N\sum_iW_{ki}^2)$ is 1 for equal weights and $1/N$ for a single atom. Random vectors in the 64-atom cell average 0.61.

Over 20 random alloys, the ten lowest modes average $P=0.27$ and the ten highest 0.44. Most of this reflects which species moves. Ge is a quarter of the atoms but carries a share $x=0.757$ of the lowest modes and 0.003 of the highest. If the weights are random within each species,

$$P\approx\frac{0.61}{x^2/0.25+(1-x)^2/0.75},$$

which gives $0.61/(2.29+0.08)=0.26$ for the lowest modes and $0.61/1.33=0.46$ for the highest. In this small cell the low ratios are therefore no evidence of localization. They do not rule it out either: that requires following $P$ as the cell grows. The agreement with the species estimate belongs to this cell size; in larger cells of the same model the highest modes fall clearly below it.

One Si atom among 63 Ge atoms, with the same stiffness, is a clear case. The Ge host band ends at 9.79 THz, and three degenerate modes appear at 12.44 THz. Kick the Si atom along one axis, as in the second derivation, and transform its own velocity. The area above the middle of the gap is 0.804, equal to the weight of that coordinate in the three eigenvectors. With the weights averaged over the three modes, the impurity alone would give $P=1/(64\times0.804^2)=0.024$, which is also the computed value to this accuracy. About four fifths of the weight of these modes thus sits on the impurity atom.

## The model beside a real layer

A Ge content near one quarter and a temperature of 350 K are in the range of working SiGe transistors. With these stiffnesses pure Si has its highest frequency at 15.7 THz, close to the real value of roughly 16 THz. The Ge band top of 9.8 THz lies above the real value of roughly 9 THz, as expected when Ge is given Si bonds. Equal stiffness has a modest effect on the mean frequency, smaller than that of the short-range force model discussed at the end. Making Si–Ge bonds 10% and Ge–Ge bonds 20% softer in stretching, an assumed reduction, lowers it by 0.15 THz, or 1.5%.

Anharmonicity was sized by replacing each bond by a Morse bond of the same stiffness and a depth of 2.3 eV, at fixed cell size. The angle energy was kept in its full nonlinear form, so the shift below is the combined effect. Fifty pairs of runs, harmonic and anharmonic, started from the same thermal states. The mean frequency of the spectrum below 20 THz fell by $0.04\pm0.01$ THz, or 0.4%. This leaves out the weak overtone and combination weight above 20 THz, which pulls the mean of the whole spectrum back up and nearly cancels the shift. Thermal expansion and the different natural bond lengths of Si and Ge are left out, and so is the biaxial compression of about 1% in a layer of this composition grown on Si, which raises the optical frequencies by a few tenths of a THz.

These paired runs used the velocity Verlet method with a step $h=2$ fs. For an oscillator it obeys $x_{n+1}+x_{n-1}=(2-\omega^2h^2)x_n$. Inserting $x_n=\cos(n\omega'h)$ gives $\sin(\omega'h/2)=\omega h/2$, so the computed frequency $\omega'$ is too high, by 0.02 THz for the top mode. Both members of a pair share this error to leading order, so it largely cancels in their difference.

Quantum statistics matters more for amplitudes than these effects do for frequencies. For the top mode $h_P\nu=63.5$ meV, with $h_P$ Planck's constant, while $k_BT=30.2$ meV. Their ratio is 2.1, and the quantum factor is $1.05\coth1.05=1.34$ times the classical one; averaged over all modes it is 1.17. A classical harmonic correlation function, averaged over the ensemble and divided by $k_BT$, still gives the right mode count, since the velocities obey classical statistics. A symmetrized quantum correlation function must instead be divided by the frequency-dependent factor.

The low end of the spectrum has two limits. The cell holds no vibration below 3.42 THz, so the long sound waves of a real layer are absent, and larger cells are needed to include them. The force model is the other limit. With only bond and nearest-angle terms, the short transverse acoustic waves are too stiff: at the zone boundary of pure Si and Ge their frequencies come out roughly one and a half times the measured ones or more. A larger cell does not mend this. The position and height of the peak near 4 THz in the table also depend on the few wavelengths that fit into the 64-atom cell, so the peak serves to test (1) and does not give the position of that peak in a real layer.
